# Line motion through focus under an unbalanced dipole source: a numerical check

```python
"""
Result under test: a grating imaged with two unequal mirror-image point poles moves
sideways through focus, except at pitch = wavelength / (2 s), provided that
each pole sends exactly two diffraction orders through the pupil.

s          index times direction sine of the right pole (left pole at -s)
b          power imbalance: pole powers are (1+b)/2 and (1-b)/2
g          wavelength / pitch, the spacing of orders on the same scale as s
gamma(u)   sqrt(index^2 - u^2), index times the axial direction cosine
tilt       (2s-g) / (gamma(s)+gamma(s-g)), sideways shift per defocus, one pole
phi        2 pi tilt z / pitch, the fringe phase of one pole at defocus z
shift      pitch/(2 pi) * atan(b tan(phi)), for |phi| < pi/2
The reference side sums the fields of all captured orders for each source
point, adds the intensities of the source points, and locates printed edges at
a fixed intensity threshold. Lengths are in nm.
"""
from functools import lru_cache
import numpy as np
from scipy.optimize import brentq

WAVELENGTH = 193.0
NA = 1.35
N_WATER = 1.44
N_RESIST = 1.70
SIGMA = 0.80
IMBALANCE = 0.05
FOCUS = 50.0
RESIST_THICKNESS = 80.0
MASK_PHASE = 0.20
K = 2 * np.pi / WAVELENGTH
S = SIGMA * NA
ORDERS = np.arange(-4, 5)


@lru_cache(maxsize=None)
def order_amplitudes(open_fraction):
    """Fourier coefficients of a centred clear slit, by midpoint quadrature."""
    n = 4000
    u = ((np.arange(n) + 0.5) / n - 0.5) * open_fraction
    return np.array([open_fraction * np.mean(np.cos(2 * np.pi * m * u))
                     for m in ORDERS])


def dipole(b, points=None):
    """Source points (sx, sy, weight) of a right pole and its mirror image."""
    if points is None:
        points = (np.array([S]), np.array([0.0]), np.array([1.0]))
    sx, sy, w = points
    w = w / w.sum()
    return (np.concatenate([sx, -sx]), np.concatenate([sy, sy]),
            np.concatenate([w * (1 + b) / 2, w * (1 - b) / 2]))


def image(x, z, pitch, source, open_fraction=0.5, mask_phase=0.0,
          index=N_WATER, tm=False):
    """Intensity from an explicit sum over source points and orders."""
    x = np.atleast_1d(x)
    sx, sy, weight = source
    px = sx[:, None] + ORDERS * WAVELENGTH / pitch
    radius2 = px**2 + sy[:, None]**2
    inside = radius2 <= NA**2
    gamma = np.sqrt(np.where(inside, index**2 - radius2, 0.0))
    phase = mask_phase * (ORDERS != 0) + K * gamma * z
    amp = inside * order_amplitudes(open_fraction) * np.exp(1j * phase)
    waves = np.exp(1j * K * px[:, :, None] * x)
    if tm:
        ex = ((amp * gamma / index)[:, :, None] * waves).sum(axis=1)
        ez = ((amp * px / index)[:, :, None] * waves).sum(axis=1)
        return weight @ (abs(ex)**2 + abs(ez)**2)
    return weight @ abs((amp[:, :, None] * waves).sum(axis=1))**2


def measured_shift(z, pitch, source, threshold=0.30, **options):
    """Centre of the printed space; lines follow it by periodicity."""
    x = np.linspace(-pitch / 2, pitch / 2, 81)
    top = x[np.argmax(image(x, z, pitch, source, **options))]

    def excess(position):
        return image(position, z, pitch, source, **options)[0] - threshold

    left = brentq(excess, top - pitch / 2, top, xtol=1e-12)
    right = brentq(excess, top, top + pitch / 2, xtol=1e-12)
    return (left + right) / 2


def measured_slope(pitch, source, **options):
    return (measured_shift(1.0, pitch, source, **options)
            - measured_shift(-1.0, pitch, source, **options)) / 2


def tilt(pitch, index=N_WATER):
    g = WAVELENGTH / pitch
    return (2 * S - g) / (np.sqrt(index**2 - S**2)
                          + np.sqrt(index**2 - (S - g)**2))


def fringe_phase(z, pitch, index=N_WATER):
    return 2 * np.pi * tilt(pitch, index) * z / pitch


def predicted_shift(z, pitch, b, index=N_WATER, extra=0.0):
    phi = fringe_phase(z, pitch, index) + extra
    return pitch / (2 * np.pi) * np.arctan(b * np.tan(phi))


def captured(pitch):
    return int(np.sum(abs(S + ORDERS * WAVELENGTH / pitch) <= NA))


unequal, equal = dipole(IMBALANCE), dipole(0.0)
null_pitch = WAVELENGTH / (2 * S)
shortest = WAVELENGTH / (S + NA)
longest = 2 * shortest

# Two-order window, by counting orders inside the pupil.
assert [captured(p) for p in (shortest - 0.1, shortest + 0.1,
                              longest - 0.1, longest + 0.1)] == [1, 2, 2, 3]

# Single poles, equal poles and unequal poles against the derived laws.
pitches = [82.0, null_pitch, 110.0, 130.0, 150.0]
for p in pitches:
    for z in (-FOCUS, -20.0, 20.0, FOCUS):
        assert abs(measured_shift(z, p, dipole(1.0)) - tilt(p) * z) < 1e-7
        assert abs(measured_shift(z, p, dipole(-1.0)) + tilt(p) * z) < 1e-7
        assert abs(measured_shift(z, p, equal)) < 1e-7
        for b in (IMBALANCE, -0.3):
            assert abs(measured_shift(z, p, dipole(b))
                       - predicted_shift(z, p, b)) < 1e-7

# The null is found from the image alone, and it is the only sign change.
found_null = brentq(lambda p: measured_slope(p, unequal), 80.0, 158.0)
assert abs(found_null - null_pitch) < 1e-4
for p in np.linspace(80.0, 158.0, 40):
    assert np.sign(measured_slope(p, unequal)) == np.sign(p - null_pitch)

print(f"wavelength {WAVELENGTH:.0f} nm, NA {NA:.2f}, water index {N_WATER:.2f}")
print(f"pole centre {SIGMA:.2f} of pupil radius, s = {S:.3f}")
print(f"imbalance b = {IMBALANCE:.2f}; pole powers "
      f"{50 * (1 + IMBALANCE):.1f} % and {50 * (1 - IMBALANCE):.1f} %")
print(f"two-order window: {shortest:.1f} to {longest:.1f} nm pitch")
print(f"null pitch, formula: {null_pitch:.3f} nm")
print(f"null pitch, from image: {found_null:.3f} nm")
print(f"defocus used below: {FOCUS:.0f} nm")
for p in pitches:
    centre = measured_shift(FOCUS, p, unequal)
    centre0 = measured_shift(0.0, p, unequal)

    def swing(z, x0):
        pair = image(np.array([x0, x0 + p / 2]), z, p, unequal)
        return pair[0] - pair[1]

    contrast = swing(FOCUS, centre) / swing(0.0, centre0)
    phi = fringe_phase(FOCUS, p)
    assert abs(contrast - np.hypot(np.cos(phi),
                                   IMBALANCE * np.sin(phi))) < 1e-7
    g = WAVELENGTH / p
    print(f"pitch {p:.2f} nm: orders at {S:.3f} and {S - g:.3f}")
    print(f"  tilt T {tilt(p) + 0.0:.4f} nm/nm, phi {phi + 0.0:.4f} rad")
    print(f"  one-pole shift size {abs(tilt(p) * FOCUS):.3f} nm")
    print(f"  line shift {round(centre, 4) + 0.0:.3f} nm, "
          f"linear b*T*z {IMBALANCE * tilt(p) * FOCUS + 0.0:.3f} nm")
    print(f"  modulation relative to focus {contrast:.4f}")

# Finite poles: a disc, and a ring sector that is not symmetric about a centre.
grid = np.linspace(-1.0, 1.0, 11)
gx, gy = np.meshgrid(grid, grid)
keep = gx**2 + gy**2 <= 1.0 + 1e-12
disc = dipole(IMBALANCE, (S + 0.1 * NA * gx[keep], 0.1 * NA * gy[keep],
                          np.ones(keep.sum())))
for z in (-FOCUS, 25.0, FOCUS):
    assert abs(measured_shift(z, null_pitch, disc)) < 1e-7
disc_shift = measured_shift(FOCUS, 130.0, disc)
print(f"disc pole radius 0.10: shift at 130 nm pitch {disc_shift:.3f} nm")

radii = 0.7 + 0.2 * (np.arange(8) + 0.5) / 8
angles = np.radians(20.0) * (2 * (np.arange(12) + 0.5) / 12 - 1)
rr, aa = np.meshgrid(radii, angles)
sector_points = ((NA * rr * np.cos(aa)).ravel(),
                 (NA * rr * np.sin(aa)).ravel(), rr.ravel())
sector = dipole(IMBALANCE, sector_points)
assert abs(measured_shift(FOCUS, 130.0, dipole(0.0, sector_points))) < 1e-7
sector_null = brentq(lambda p: measured_slope(p, sector), 88.0, 95.0)
print("sector pole: radii 0.70 to 0.90, half-angle 20 deg")
print(f"  null pitch {sector_null:.2f} nm; residual shift there "
      f"{abs(measured_shift(FOCUS, sector_null, sector)):.4f} nm")
print(f"  shift at the point-pole null pitch "
      f"{measured_shift(FOCUS, null_pitch, sector):.4f} nm")

# A phase on the first orders gives an offset, not motion, at the null pitch.
offsets = [measured_shift(z, null_pitch, unequal, mask_phase=MASK_PHASE)
           for z in (-FOCUS, 0.0, FOCUS)]
assert np.ptp(offsets) < 1e-7
assert abs(offsets[1] - predicted_shift(0.0, null_pitch, IMBALANCE,
                                        extra=MASK_PHASE)) < 1e-7
focus_offset = -MASK_PHASE * 130.0 / (2 * np.pi * tilt(130.0))
assert abs(measured_shift(focus_offset, 130.0, unequal,
                          mask_phase=MASK_PHASE)) < 1e-7
print(f"mask phase {MASK_PHASE:.2f} rad: constant offset at null pitch "
      f"{offsets[1]:.3f} nm")
print(f"  zero-shift focus at 130 nm pitch moves to {focus_offset:.1f} nm")

# TM light: the fields overlap less, but both poles lose the same factor.
tm_shift = measured_shift(FOCUS, 130.0, unequal, tm=True)
assert abs(tm_shift - measured_shift(FOCUS, 130.0, unequal)) < 1e-7
for p in (130.0, null_pitch):
    ends = np.array([0.0, p / 2])
    te_pair = image(ends, 0.0, p, unequal)
    tm_pair = image(ends, 0.0, p, unequal, tm=True)
    ratio = (tm_pair[0] - tm_pair[1]) / (te_pair[0] - te_pair[1])
    print(f"TM/TE modulation in water at {p:.2f} nm pitch: {ratio:.3f}")

# Tilt in depth, for focus at the top of a non-reflecting resist film.
depth_shift = measured_shift(RESIST_THICKNESS, 130.0, unequal, index=N_RESIST)
assert abs(depth_shift - predicted_shift(RESIST_THICKNESS, 130.0, IMBALANCE,
                                         index=N_RESIST)) < 1e-7
assert abs(measured_shift(RESIST_THICKNESS, null_pitch, unequal,
                          index=N_RESIST)) < 1e-7
print(f"resist index {N_RESIST:.2f}, depth {RESIST_THICKNESS:.0f} nm: "
      f"shift at 130 nm pitch {depth_shift:.3f} nm")

# Beyond the two-order window another pitch can have zero slope at focus.
narrow = dict(open_fraction=0.15, threshold=0.09)
second_null = brentq(lambda p: measured_slope(p, unequal, **narrow),
                     165.0, 185.0)
assert captured(second_null) == 3
assert measured_slope(165.0, unequal, **narrow) < 0
assert measured_slope(185.0, unequal, **narrow) > 0
print(f"narrow spaces, clear fraction {narrow['open_fraction']:.2f}, "
      f"threshold {narrow['threshold']:.2f} of clear field")
print(f"  extra zero-slope pitch {second_null:.2f} nm, "
      f"captured orders {captured(second_null)}")

print("success")
```

Output:

```
wavelength 193 nm, NA 1.35, water index 1.44
pole centre 0.80 of pupil radius, s = 1.080
imbalance b = 0.05; pole powers 52.5 % and 47.5 %
two-order window: 79.4 to 158.8 nm pitch
null pitch, formula: 89.352 nm
null pitch, from image: 89.352 nm
defocus used below: 50 nm
pitch 82.00 nm: orders at 1.080 and -1.274
  tilt T -0.1192 nm/nm, phi -0.4568 rad
  one-pole shift size 5.961 nm
  line shift -0.321 nm, linear b*T*z -0.298 nm
  modulation relative to focus 0.8978
pitch 89.35 nm: orders at 1.080 and -1.080
  tilt T 0.0000 nm/nm, phi 0.0000 rad
  one-pole shift size 0.000 nm
  line shift 0.000 nm, linear b*T*z 0.000 nm
  modulation relative to focus 1.0000
pitch 110.00 nm: orders at 1.080 and -0.675
  tilt T 0.1823 nm/nm, phi 0.5205 rad
  one-pole shift size 9.113 nm
  line shift 0.502 nm, linear b*T*z 0.456 nm
  modulation relative to focus 0.8679
pitch 130.00 nm: orders at 1.080 and -0.405
  tilt T 0.2893 nm/nm, phi 0.6992 rad
  one-pole shift size 14.466 nm
  line shift 0.869 nm, linear b*T*z 0.723 nm
  modulation relative to focus 0.7661
pitch 150.00 nm: orders at 1.080 and -0.207
  tilt T 0.3673 nm/nm, phi 0.7693 rad
  one-pole shift size 18.366 nm
  line shift 1.155 nm, linear b*T*z 0.918 nm
  modulation relative to focus 0.7192
disc pole radius 0.10: shift at 130 nm pitch 0.883 nm
sector pole: radii 0.70 to 0.90, half-angle 20 deg
  null pitch 90.73 nm; residual shift there 0.0003 nm
  shift at the point-pole null pitch -0.0453 nm
mask phase 0.20 rad: constant offset at null pitch 0.144 nm
  zero-shift focus at 130 nm pitch moves to -14.3 nm
TM/TE modulation in water at 130.00 nm pitch: 0.424
TM/TE modulation in water at 89.35 nm pitch: -0.125
resist index 1.70, depth 80 nm: shift at 130 nm pitch 1.253 nm
narrow spaces, clear fraction 0.15, threshold 0.09 of clear field
  extra zero-slope pitch 176.11 nm, captured orders 3
success
```
